# Level shift from a uniformly charged sphere or shell

**The statement annotated here.** An electron moves around a fixed spherical charge $Z$ of radius $R$. Atomic units hold throughout ($\hbar=m_e=e=4\pi\varepsilon_0=1$; energies in hartree, lengths in bohr), and $\langle r^2\rangle$ is the mean of $r^2$ over the charge. Measured from the point-charge level $-Z^2/2n^2$, the $ns$ level shifts for $ZR\to0$ at fixed $n$ by

$$\Delta E_{ns}=\frac{2}{3}\frac{Z^4\langle r^2\rangle}{n^3},\qquad \Delta E_{ns}^{\rm solid}=\frac{2}{5}\frac{Z^4R^2}{n^3},\qquad \Delta E_{ns}^{\rm shell}=\frac{2}{3}\frac{Z^4R^2}{n^3}.$$

For $ZR\to\infty$ at fixed $n_r$ and $l$, the solid sphere has

$$E=-\frac{3Z}{2R}+\left(2n_r+l+\tfrac32\right)\omega,\qquad \omega=\sqrt{Z/R^3},$$

up to corrections that vanish relative to $\omega$. Here $n_r=0,1,2,\dots$ counts radial nodes.

**"The potential follows from Gauss's law."** Outside, $V=-Z/r$. Inside the solid sphere the enclosed charge is $Zr^3/R^3$, so $V'=Zr/R^3$. Continuity at $R$ fixes the constant:

$$V_{\rm solid}=-\frac{3Z}{2R}+\frac{Zr^2}{2R^3},\qquad V_{\rm shell}=-\frac ZR\qquad(r<R).$$

## Route 1: perturb the nearer solvable problem

**"First order needs the volume integral of the perturbation."** Start from the point charge and add $\Delta V=V+Z/r$, which vanishes beyond $R$. As $ZR\to0$, $\psi_{ns}$ is constant over the sphere to leading order, so

$$\Delta E=|\psi_{ns}(0)|^2\int\Delta V\,d^3r .$$

Let $\rho$ be the charge density normalised to one. Poisson's equation gives $\nabla^2\Delta V=4\pi Z(\rho-\delta)$. With $\nabla^2r^2=6$ and Green's theorem,

$$\int\Delta V\,d^3r=\frac16\int r^2\,\nabla^2\Delta V\,d^3r=\frac{2\pi}{3}Z\langle r^2\rangle .$$

The delta function drops out because $r^2$ vanishes at the origin.

**"The density at the nucleus is $Z^3/\pi n^3$."** Write $u=r\mathcal R(r)$, where $\mathcal R$ is the radial function and $\int u^2dr=1$. Multiply the point-charge equation $u''=2(V-E)u$ by $u'$ and integrate from 0 to infinity. One integration by parts gives

$$u'(0)^2=2\int_0^\infty V'u^2\,dr=2Z\langle r^{-2}\rangle_{ns},$$

where the last average is over the electron. To find it, treat $l$ as continuous in $E=-Z^2/2(n_r+l+1)^2$. The Hellmann–Feynman theorem at fixed $n_r$ gives $(l+\tfrac12)\langle r^{-2}\rangle=Z^2/n^3$, hence $\langle r^{-2}\rangle_{ns}=2Z^2/n^3$ at $l=0$. Then $u'(0)^2=4Z^3/n^3$, and

$$|\psi_{ns}(0)|^2=\frac{u'(0)^2}{4\pi}=\frac{Z^3}{\pi n^3}.$$

The product of the two factors is $\tfrac23Z^4\langle r^2\rangle/n^3$.

**"Insert the mean square radius."** For the solid sphere,

$$\langle r^2\rangle=\frac{3}{R^3}\int_0^Rr^4\,dr=\frac35R^2,$$

and for the shell $\langle r^2\rangle=R^2$. These give the coefficients $\tfrac25$ and $\tfrac23$. At equal outer radius the shell shift is therefore $\tfrac53$ of the solid-sphere shift; at equal $\langle r^2\rangle$ the two agree.

**"Higher orders may be dropped."** The perturbation has the form $(Z/R)F(r/R)$. The second-order term contains two factors $\Delta V$, two volume integrals and the reduced Green's function, whose short-distance part is $1/(2\pi|\mathbf r-\mathbf r'|)$. Scaling both positions by $R$ gives

$$|\psi_{ns}(0)|^2\,R^6\left(\frac ZR\right)^2\frac1R\;\propto\;Z^5R^3 .$$

This is smaller than the first-order shift by one power of $ZR$.

**"For a large sphere, start from the oscillator instead."** The inner potential of the solid sphere is a constant plus $\tfrac12\omega^2r^2$. Its radial operator is

$$H_l=\frac12\left[-\frac{d^2}{dr^2}+\frac{l(l+1)}{r^2}+\omega^2r^2\right].$$

Define $A_l=\frac{1}{\sqrt2}\left[\frac{d}{dr}+\omega r-\frac{l+1}{r}\right]$. Multiplying out gives

$$A_l^\dagger A_l=H_l-\left(l+\tfrac32\right)\omega,\qquad A_lA_l^\dagger=H_{l+1}-\left(l+\tfrac12\right)\omega .$$

The state $r^{l+1}e^{-\omega r^2/2}$ is annihilated by $A_l$, so the lowest level is $(l+\tfrac32)\omega$. The two products share their nonzero eigenvalues, so the oscillator energies $\varepsilon_{n_r,l}$ obey

$$\varepsilon_{n_r,l}=\varepsilon_{n_r-1,l+1}+\omega .$$

After $n_r$ steps this gives $\varepsilon_{n_r,l}=(2n_r+l+\tfrac32)\omega$.

**"The Coulomb tail does not matter in the limit."** Measure length as $\xi=\sqrt\omega\,r$ and energy in units of $\omega$ from the bottom of the well. The surface lies at $\xi_R=(ZR)^{1/4}$, and the potential is

$$v=\tfrac12\xi^2\ (\xi<\xi_R),\qquad v=\tfrac32\xi_R^2-\frac{\xi_R^3}{\xi}\ (\xi>\xi_R).$$

Outside, $\partial v/\partial\xi_R=3\xi_R(1-\xi_R/\xi)\ge0$. Thus $v$ rises monotonically to $\tfrac12\xi^2$ as $\xi_R$ grows, while the continuum threshold $\tfrac32\xi_R^2$ moves to infinity. By the min–max principle and the monotone convergence theorem for quadratic forms, each fixed level rises to its oscillator value. The constant $-3Z/2R$ restores the stated energy.

## Route 2: match inner and outer solutions at the surface

**"The outer solution carries the energy."** Write $E=-Z^2/2\nu^2$ and $x=2Zr/\nu$. For $l=0$ the decaying outer solution is the Whittaker function $W_{\nu,1/2}(x)$. Multiplied by $\Gamma(1-\nu)$, it begins as

$$u_{\rm out}=1-\frac x2-\nu x\left[\ln x+\psi(1-\nu)+2\gamma-1\right]+\dots,$$

where $\psi$ is the digamma function and $\gamma$ is Euler's constant. Set $\nu=n-\delta$ with small $\delta$. The pole of the digamma function gives $\psi(1-n+\delta)=-1/\delta+O(1)$. Since $\nu x=2Zr$, the leading form is

$$u_{\rm out}\propto r+\frac{\delta}{2Z}.$$

A finite charge thus enters through the constant admixed to the regular solution.

**"The inner solution fixes that constant."** Let $f=r+q$ be the regular point-charge solution, with $q=-Zr^2$ to first order. Let $g$ be the irregular one, with $g(0)=1$ and $gf'-g'f=1$. Inside the charge, $u=r+p$ with $p''=2rV$ and $p(0)=p'(0)=0$. Continuing $u$ outside as $Af+bg$ gives, at $r=R$,

$$b=uf'-u'f=R(q'-p')-(q-p),$$

with $A\to1$ as $ZR\to0$. The omitted terms in $b$, including those from $E$, are of order $Z^2R^3$.

*Solid sphere.* Here $p=-Zr^3/2R+Zr^5/20R^3$, so $p(R)=-\tfrac{9}{20}ZR^2$ and $p'(R)=-\tfrac54ZR$. Therefore

$$b=ZR^2\left(-2+\tfrac54+1-\tfrac{9}{20}\right)=-\tfrac15ZR^2 .$$

*Shell.* Here $p=-Zr^3/3R$, so $p(R)=-\tfrac13ZR^2$ and $p'(R)=-ZR$. Therefore

$$b=ZR^2\left(-2+1+1-\tfrac13\right)=-\tfrac13ZR^2 .$$

*Any spherical charge within $R$.* To this order $b$ is linear in the charge distribution. For a shell of radius $a<R$ it keeps its value from $a$ outward, because $p''=q''$ there. Summing over shells gives $b=-\tfrac13Z\langle r^2\rangle$.

**"Convert the constant into a shift."** Comparison of the two forms gives $\delta=2Zb$. Expansion of the energy then yields

$$\Delta E=-\frac{Z^2}{2(n-\delta)^2}+\frac{Z^2}{2n^2}\simeq-\frac{Z^2\delta}{n^3}=-\frac{2Z^3b}{n^3}=\frac23\frac{Z^4\langle r^2\rangle}{n^3}.$$

The minus sign in $b$ raises the level: the spread charge attracts less strongly near the centre.

**"Matching also quantises the large sphere."** Inside the solid sphere, the regular solution at any energy is

$$u=r^{l+1}e^{-\omega r^2/2}M\!\left(a,\,l+\tfrac32,\,\omega r^2\right),\qquad a=\frac12\left[l+\frac32-\frac{E+3Z/2R}{\omega}\right],$$

with $M$ Kummer's function. At the surface its argument is $y=\omega R^2=\sqrt{ZR}$. For large $y$ and $a\ne0,-1,-2,\dots$,

$$M\simeq\frac{\Gamma(l+\frac32)}{\Gamma(a)}\,e^{y}\,y^{a-l-3/2},$$

so $u'/u\simeq+\omega R$ at $R$.

Outside, $E$ lies below $-Z/R$ for any fixed $a$ once $ZR$ is large enough. Then $u''/u>0$ for all $r>R$, and the decaying solution has a negative logarithmic derivative $\Lambda$ at $R$. The matching function $u'(R)-\Lambda u(R)$ is then a positive factor times $1/\Gamma(a)$ to leading order. It stays away from zero unless $a$ approaches $0,-1,-2,\dots$, and it changes sign across each of these values. Hence $a\to-n_r$, which is $E+3Z/2R=(2n_r+l+\tfrac32)\omega$.

## What each route assumes

**Both routes.** The electron is nonrelativistic, and the charge is fixed, rigid and spherical. The small-$ZR$ result holds for $s$ states at fixed $n$; the large-$ZR$ result holds for the solid sphere at fixed $n_r$ and $l$.

**Route 1.** The small-charge limit uses a normalised point-charge state that is constant over the charge, with second order controlled by scaling. The large-sphere limit uses the factorised oscillator and the monotone approach of the potentials.

**Route 2.** The small-charge limit uses no normalisation and no density at the origin. It needs a pure Coulomb potential beyond $R$, the short-distance form of the decaying solution, and an inner solution to first order in $ZR$. The large-sphere limit needs the asymptotic form of $M$ and an energy below $-Z/R$.

## Two sets of numbers

**"Insert hydrogen."** Take a model hydrogen atom, $Z=1$, with a fixed nucleus and an assumed root-mean-square charge radius of 8 × 10⁻¹⁶ m. A solid sphere with this value has $R/a_0=$ 1.95 × 10⁻⁵, with $a_0$ the bohr. The shifts in the small-$ZR$ formula are:

| Level | Shift / eV | Shift divided by $h$ / Hz |
|---|---|---|
| 1s | 4.15 × 10⁻⁹ | 1.00 × 10⁶ |
| 2s | 5.18 × 10⁻¹⁰ | 1.25 × 10⁵ |

Both levels rise, the lower one by eight times as much. The 1s–2s transition frequency of the model therefore falls by 8.77 × 10⁵ Hz.

**"Insert a large sphere."** Take one electron in a model doped semiconductor, bound to a ball of ionised donors smoothed into a uniform charge. Assume 20 donors, a radius of 20 nm, an effective mass of 0.25 electron masses and a relative permittivity of 10 everywhere. With mass ratio $m^*$ and permittivity $\varepsilon_r$, the bohr becomes $a_0\varepsilon_r/m^*=$ 2.12 nm and the hartree becomes $E_hm^*/\varepsilon_r^2=$ 68.0 meV. In these units $ZR=$ 189. The large-sphere formula puts the lowest level at −200 meV, with an oscillator quantum of 10.5 meV.